# Why full-rate electron-electron collisions with both partners updated count double

**Q:** My ensemble Monte Carlo code follows $N$ electrons. Each one draws electron-electron collisions at its golden-rule rate, picks a partner, and both wave vectors are changed. Energy and momentum are conserved in every event. Can the collision frequency still be wrong?

**A:** Yes. Take just two electrons, and let the physical rate at which they collide be $w$. Electron 1 has one possible partner, so its collision rate is $\Gamma_1=w$. Likewise $\Gamma_2=w$. These are two descriptions of the same events. Your code gives each electron its own clock, running at $w$, and either clock makes the pair collide. The pair therefore collides at $2w$.

**Q:** Does that carry over to many electrons with different speeds?

**A:** Let $w_{ij}$ be the physical rate of the pair $(i,j)$. It is symmetric, $w_{ij}=w_{ji}$, and the collision frequency of electron $i$ is

$$\Gamma_i=\sum_{j\ne i}w_{ij}.$$

Summing over electrons meets every pair twice, once from each end:

$$\sum_i\Gamma_i=\sum_i\sum_{j\ne i}w_{ij}=2\sum_{i<j}w_{ij}.$$

The left side counts participations, the last sum counts events, and each event has two participants.

Now let electron $i$ draw at rate $c\,\Gamma_i$ and choose partner $j$ with probability $w_{ij}/\Gamma_i$. The pair is then drawn at

$$c\,\Gamma_i\frac{w_{ij}}{\Gamma_i}+c\,\Gamma_j\frac{w_{ji}}{\Gamma_j}=2c\,w_{ij}.$$

The first term comes from $i$'s clock, the second from $j$'s. Since both are updated, electron $i$ changes state at the rate $\sum_{j\neq i}2c\,w_{ij}=2c\,\Gamma_i$. Full drawing, $c=1$, gives $2\Gamma_i$. The requirement $2c=1$ gives $c=1/2$, which restores every pair rate and hence the frequency of every electron, fast or slow.

**Q:** What is the pair rate for electrons in a semiconductor?

**A:** I take a parabolic band of mass $m$, a statically screened Coulomb interaction in the Born approximation, and no exchange. Let $\varepsilon$ be the static permittivity, $\mathbf G=\mathbf k_i-\mathbf k_j$, and $\beta^2=ne^2/(\varepsilon k_BT)$ the squared inverse Debye length. The relative motion has mass $\mu=m/2$ and wave number $k=G/2$. A collision turns it through an angle $\theta$, with momentum transfer $q^2=2k^2(1-\cos\theta)$. The golden rule, with $\mu k/(8\pi^3\hbar^2)$ relative states per energy, volume and solid angle, gives $w_{ij}=K(G)/V$, where

$$K=\frac{2\pi}{\hbar}\,\frac{\mu k}{8\pi^3\hbar^2}\,\frac{e^4}{\varepsilon^2}\int\frac{d\Omega}{(q^2+\beta^2)^2}.$$

With $c_\theta=\cos\theta$ the integral is

$$2\pi\int_{-1}^{1}\frac{dc_\theta}{[\beta^2+2k^2(1-c_\theta)]^2}
=\frac{\pi}{k^2}\left[\frac1{\beta^2}-\frac1{\beta^2+4k^2}\right]
=\frac{4\pi}{\beta^2(\beta^2+4k^2)}.$$

Inserting $\mu k=mG/4$ and $4k^2=G^2$,

$$K(G)=\frac{me^4}{4\pi\hbar^3\varepsilon^2\beta^2}\,\frac{G}{G^2+\beta^2}.$$

It depends on the length of $\mathbf G$ alone, so it is symmetric. Because $(G-\beta)^2\ge0$, we have $G/(G^2+\beta^2)\le1/(2\beta)$, with equality at $G=\beta$. Thus $K_{\max}=me^4/(8\pi\hbar^3\varepsilon^2\beta^3)$.

**Q:** How do I choose partners with the right probability without summing over all of them?

**A:** Choose the volume so that $(N-1)/V=n$, the physical density. Each electron makes trials at the constant rate $cR$, with $R=nK_{\max}$. Pick any other electron with equal probability and accept the collision with probability $K/K_{\max}=2G\beta/(G^2+\beta^2)$. A rejected trial changes nothing. Electron $i$'s clock then produces the pair at

$$cR\,\frac1{N-1}\,\frac{K}{K_{\max}}=c\,\frac{nK}{N-1}=c\,\frac KV=c\,w_{ij},$$

as needed.

**Q:** Suppose I accept with a tabulated $\Gamma_i$ instead, and then take any partner blindly. Does halving still work?

**A:** Only on average. Electron $i$ starts collisions at $\Gamma_i/2$, but is chosen by the others at

$$\frac12\sum_{j\ne i}\frac{\Gamma_j}{N-1}\simeq\frac{\bar\Gamma}{2},$$

where $\bar\Gamma$ is the ensemble mean and terms of order $1/N$ are dropped. Its frequency is $(\Gamma_i+\bar\Gamma)/2$. The ensemble mean is right, but the individual rates are pulled towards it.

**Q:** Can you show this with numbers?

**A:** Take $m=0.067\,m_0$, relative permittivity 12.9, $n=10^{17}$ cm$^{-3}$ and a mean electron temperature of 600 K, which fixes $1/\beta=19.2$ nm. Then $K_{\max}=7.40\times10^{-4}$ cm$^3$/s, and

$$R=10^{17}\times7.40\times10^{-4}\ \text{s}^{-1}=74.0\ \text{ps}^{-1}.$$

A Maxwellian average accepts a fraction 0.2604 of the trials, so the mean physical rate is $74.0\times0.2604\simeq19.3$ ps$^{-1}$.

For 1500 electrons held at fixed wave vectors, I compared counted participations with the explicit sum over partners. All rates are in ps$^{-1}$:

| Electrons | Partner sum | Full | Half | Half, blind |
|---|---|---|---|---|
| Slowest quarter | 24.0 | 48.1 | 24.0 | 21.7 |
| Fastest quarter | 14.1 | 28.1 | 14.1 | 16.6 |

Full drawing doubles both groups and halving cures both. Blind choice leaves the slow group 9.5% below its partner sum and the fast group 18% above. The formula gives $(24.0+19.3)/2\simeq21.7$ and $(14.1+19.3)/2=16.7$.

**Q:** My code reproduces a Maxwellian perfectly. Shouldn't a doubled rate spoil that?

**A:** No, and that is why an equilibrium check misses it. For any function $F$ of all the wave vectors, the correct evolution is

$$\frac{d\langle F\rangle}{dt}=\Big\langle\sum_{i<j}w_{ij}\,\overline{(F'_{ij}-F)}\Big\rangle\equiv\langle LF\rangle.$$

$F'_{ij}$ is the value after $i$ and $j$ collide, and the bar averages over scattering angles. Exchanging initiator and partner reverses both the old and the new relative wave vector, leaving $\theta$ and its distribution unchanged. It does not matter who started the event. Your code replaces $\sum_{i<j}$ by $\sum_i\sum_{j\ne i}=2\sum_{i<j}$, so $L$ becomes $2L$.

With screening held fixed and no other process present, your ensemble at time $t$ has the statistics of the correct one at $2t$. A distribution that $L$ leaves stationary is also left stationary by $2L$.

**Q:** Then what measurement would reveal it?

**A:** Watch a relaxation. Start with $T_x=1000$ K and $T_y=T_z=400$ K, and follow $T_x-(T_y+T_z)/2$, initially 600 K. It is proportional to the mean of $A(\mathbf k)=k_x^2-(k_y^2+k_z^2)/2$.

The correct initial decay can be found from the one-electron Boltzmann equation, without counting pairs. Write $\mathbf k_i=\mathbf P+\mathbf G/2$, where $\mathbf P$, the mean wave vector of the pair, is conserved. Expanding the squares,

$$A(\mathbf k_i)=A(\mathbf P)+B(\mathbf P,\mathbf G)+\tfrac14A(\mathbf G),$$

with $B=P_xG_x-(P_yG_y+P_zG_z)/2$. Averaging over the azimuth of the collision multiplies $B$ by $\cos\theta$. It multiplies $A(\mathbf G)$, a second-order harmonic, by $P_2(\cos\theta)=(3\cos^2\theta-1)/2$. The $B$ term vanishes in the ensemble average, because swapping the two electrons reverses $\mathbf G$ and leaves $\mathbf P$ alone. Since $P_2(\cos\theta)-1=-\tfrac32\sin^2\theta$, and one electron collides at $nK$ with partners of given $\mathbf G$,

$$\frac{d\langle A\rangle}{dt}=n\Big\langle K\,\tfrac14\big(-\tfrac32\sin^2\theta\big)A(\mathbf G)\Big\rangle=-\frac{3n}{8}\big\langle K\sin^2\theta\,A(\mathbf G)\big\rangle.$$

Quadrature gives an initial decay rate of 0.638 ps$^{-1}$. In runs with 40,000 electrons and $\beta$ held fixed, the half-rate scheme fell to 550.5 K in 0.1351 ps:

$$\frac{\ln(600/550.5)}{0.1351\ \text{ps}}\simeq0.64\ \text{ps}^{-1}.$$

The full-rate scheme reached 551.4 K in half that time, a rate of 1.25 ps$^{-1}$, or 1.96 times the quadrature value. The departure from 2 corresponds to about 1 K in a drop of 49 K. I did not measure the sampling error of this run, but the single-update test below, with 20,000 electrons in all, has a standard error of 4 K, so I read nothing into a difference of 1 K. The later points agree as well, 507.5 K at 0.1351 ps for full drawing against 507.8 K at 0.2702 ps for half.

**Q:** In a device there are other processes too. Does the fault then affect a steady state?

**A:** It can, because the other clocks have not been doubled. Suppose electrons are replaced at rate $\nu$ from a source distribution $S$. With $Q[f]$ the correct collision term and $\lambda=1$ or 2 for the correct or doubled scheme,

$$0=\nu(S-f)+\lambda Q[f]\quad\Longrightarrow\quad S-f+\frac{\lambda}{\nu}Q[f]=0.$$

The doubled run therefore solves the correct problem with $\nu/2$ in place of $\nu$. If the anisotropy decayed at a single rate $\gamma$, its steady value would be $600\,\nu/(\nu+\lambda\gamma)$ K. For $\nu=3.0$ ps$^{-1}$ and $\gamma=0.638$ ps$^{-1}$ this gives 495 K for the correct scheme and 421 K for the doubled one.

Short simulations with 4000 electrons gave about 530 K and 430 K. The shift has the predicted direction. A single snapshot of 4000 electrons scatters by roughly 20 K, and successive snapshots are correlated, so averaging over a short run removes only part of that scatter. These runs show the shift, but they are too short to fix its size. Longer runs with 60,000 electrons give $497\pm3$ K and $424\pm2$ K, within a few kelvin of the one-rate values.

**Q:** Could I keep the full rate and update only the electron whose clock fired?

**A:** Yes, at a price. Electron $i$ then changes at $\Gamma_i$, since being chosen as a partner no longer affects it. For large $N$, when correlations between electrons are negligible, this gives the same one-electron Boltzmann equation. In 100 ensembles of 200 electrons the anisotropy after 0.1351 ps was $551\pm4$ K, in agreement with the half-rate result.

Energy and momentum, however, are conserved only on average. For the same angles, the separate updates of $i$ and $j$ carry changes $\Delta E_i$ and $\Delta E_j=-\Delta E_i$ at equal rates, so the expected drift is zero. But the two updates occur in different events, and the total energy performs a random walk. Its mean change was $0.02\pm0.22$% of the initial energy, while the rms change per ensemble was 2.2%. With both updated at half rate, energy was conserved to rounding error.

Do not combine single updating with half the rate: that gives $\Gamma_i/2$.

**Q:** What about electrons colliding with holes?

**A:** If only the electrons run clocks, each electron-hole pair is met once. The full rate is then correct with both partners updated, provided the simulated electrons and holes fill the same volume, $N_h/N_e=p/n$, with $p$ the hole density. Otherwise a hole is struck at $pK\,N_e/N_h$ instead of $nK$, and the holes must be weighted or updated separately. If the holes run clocks for the same process as well, halve both. The factor follows from how many clocks can start the same event.

**Q:** I have also seen a half attributed to identical particles. Is it this one?

**A:** No. That one belongs inside the cross-section. For equal spins, with real Born amplitude $f(\theta)$, exchanging the outgoing electrons gives the same final state, so

$$\frac12\int|f(\theta)-f(\pi-\theta)|^2d\Omega=\int f^2(\theta)\,d\Omega-\int f(\theta)f(\pi-\theta)\,d\Omega.$$

The two squared terms have equal integrals, so the half leaves one full direct term, less an exchange term. In an unpolarised gas half the pairs have equal spins. At $G=7.5\beta$, the collision-weighted mean here, exchange lowers the total rate by 7%. Slower pairs are affected more, so averaged over the Maxwellian the reduction is about 11%. For the anisotropy decay near equilibrium, which weights large angles, it is about 16%. It does not replace the halving of the clocks.

**Q:** How close is your example to real GaAs?

**A:** The parameters are rough values for hot electrons in its central valley, with the lattice at 300 K. Pauli blocking would lower the collision rate by about 7% to first order. A partial-wave calculation at $G=7.5\beta$ gives 0.91 of the Born cross-section, and averaged over the Maxwellian the rate is 0.86 of the Born value. Partial waves with exchange included give 0.79 of the mean rate. Taking Pauli blocking as an independent factor then brings 19.3 to about 14 ps$^{-1}$. That is the effect of these three alone, not an estimate of the rate in GaAs, because the error of static screening is not included.

Polar-optical phonons, omitted from the runs, scatter an electron of mean energy at about 9 ps$^{-1}$ unscreened, or about 7.6 ps$^{-1}$ with the same static screening, so the relaxation above is not a prediction for GaAs. At equilibrium at 600 K about 8% of the electrons would sit in satellite valleys, and the nonparabolic correction $\alpha E$ in $E(1+\alpha E)=\hbar^2k^2/2m$ is about 0.05 at the mean energy. Ionised donors would also scatter, which I have not sized.

The screening itself is uncertain in two ways. A Debye sphere holds only about three electrons, which strains the mean-field picture, and the screening cloud cannot fully follow fast electrons, which a static potential ignores. I give no error estimate for either, and together they could outweigh the corrections above. These effects change $w_{ij}$ or add other processes; as long as the pair rate stays symmetric, the counting argument and its cure stand.

## Computed values

```
Inputs: m/m0 = 0.067, eps_r = 12.9, n = 1.0e+17 cm^-3
Temperatures: mean 600 K, x 1000 K, y and z 400 K, lattice 300 K
Debye length 1/beta = 19.20 nm
Thermal wave vector per axis / beta = 4.094
Largest pair coefficient K_max = 7.401e-04 cm^3/s
Upper bound of the rate R = 74.01 1/ps
Mean acceptance (Maxwellian quadrature) = 0.2604
Mean physical collision rate = 19.28 1/ps
Fixed ensemble: 1500 electrons, mean rate 19.28 1/ps
slowest quarter: partner sum 24.02 1/ps
  full rate, both updated: 48.13 1/ps, ratio 2.004
  half rate, both updated: 24.00 1/ps, ratio 0.999
  half rate, blind partner: 21.74 1/ps, ratio 0.905
fastest quarter: partner sum 14.10 1/ps
  full rate, both updated: 28.13 1/ps, ratio 1.996
  half rate, both updated: 14.13 1/ps, ratio 1.002
  half rate, blind partner: 16.59 1/ps, ratio 1.177
Relaxation run: 40000 electrons, initial anisotropy 600.0 K
Half rate: 550.5 K at 0.1351 ps, 507.8 K at 0.2702 ps
Full rate: 551.4 K at 0.0676 ps, 507.5 K at 0.1351 ps
Initial decay rate, Boltzmann quadrature = 0.638 1/ps
Decay rate, half-rate run = 0.637 1/ps, ratio 1.00
Decay rate, full-rate run = 1.251 1/ps, ratio 1.96
Single update: 100 ensembles of 200 electrons, 0.1351 ps
  anisotropy = 551.3 K, standard error 4.0 K
  total energy change: mean 0.02 %, standard error 0.22 %, rms 2.17 %
Both updated: relative energy error = 1.1e-16
Source replacement rate = 3.0 1/ps
Steady anisotropy, half rate = 530 K
Steady anisotropy, full rate = 433 K
Neglected effects (rough material values):
  Pauli blocking of the rate, first order = 6.6 %
  collision-weighted mean G/beta = 7.49
  exchange reduction at that G = 7.1 %
  partial-wave / Born cross-section at that G = 0.910
  nonparabolicity alpha*E at E = 77.6 meV: 0.048
  equilibrium share in satellite valleys = 8.1 %
  inputs: gap 1.42 eV, valley offset 0.29 eV, valley mass 0.56 m0
  polar-optical phonon rate at mean energy = 8.70 1/ps
  inputs: phonon 36 meV, eps_inf 10.9
  electrons in a Debye sphere = 2.96
  plasmon energy = 12.6 meV, kT = 51.7 meV
```
